**Franz and parabolic tunnelling through a half-gap triangular barrier**

The program tests the ratio S_Franz/S_parabolic = 3π√2/16 ≈ 0.833, where transmission ∼ exp(−S), the barrier height is half the band gap, and both dispersions share one band-edge mass. It obtains the decay constant from the complex wave numbers of a two-band Hamiltonian, integrates it over the barrier, and asserts agreement with the closed forms. It also asserts the ratio formula at other barrier heights, the apparent mass of a parabolic fit, and the full-gap exponent. Numerical solutions of both wave equations at two fields are required to reproduce the WKB change of −ln T within 2 %. For rough thin-film tellurium parameters the output gives exponents of 6.44 (parabolic) and 5.37 (Franz), so the two values of exp(−S) differ by a factor of 2.9. Further output sizes the image force, depletion charge, unequal masses, temperature, interband tunnelling and film degeneracy. With the other band's mass halved or doubled, the ratio becomes 0.74 or 0.90.

## Numerical check

```python
"""WKB tunnelling through a triangular barrier of half the band gap.
Result under test: S_Franz / S_parabolic = 3*pi*sqrt(2)/16 = 0.8330, where
transmission ~ exp(-S), S = 2 * integral of kappa over the barrier, and
  parabolic: kappa^2 = 2 m eps
  Franz:     kappa^2 = 2 m eps (1 - eps/gap)
eps = depth of the energy in the gap below the entered band edge,
m = band-edge mass, force = field times unit charge. Atomic units inside.
The two-band Hamiltonian is [[delta, v k], [v k, -delta]], gap = 2 delta.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad, solve_ivp
from scipy.special import expit

HARTREE = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10          # angstrom
KB = pc["Boltzmann constant in eV/K"][0] / HARTREE

# Rough parameters for a thin tellurium film
gap_ev, mass, field_mvcm, temp_use = 0.40, 0.10, 0.30, 77.0
doping_cm3, thickness_ang, valley_spin = 1.0e18, 50.0, 2
permittivities = (30.0, 10.0)

gap = gap_ev / HARTREE
phi = gap / 2
delta = gap / 2
speed = np.sqrt(delta / mass)
force_ev_ang = field_mvcm * 1e8 * 1e-10     # V/m to V/angstrom
force = force_ev_ang / HARTREE * BOHR
width = phi / force


def kappa_parabolic(eps):
    return np.sqrt(2 * mass * max(eps, 0.0))


def kappa_franz(eps, other_mass=mass):
    eps = max(eps, 0.0)
    top = 2 * mass * other_mass * eps * (gap - eps)
    return np.sqrt(top / (other_mass * (gap - eps) + mass * eps))


def kappa_matrix(eps):
    """Decay constant from the complex wave numbers of the Hamiltonian."""
    e = delta - eps
    matrix = np.array([[0, e + delta], [e - delta, 0]], complex) / speed
    return np.max(np.abs(np.linalg.eigvals(matrix).imag))


def exponent_profile(kappa, barrier, x_in, x_out):
    return 2 * quad(lambda x: kappa(barrier(x)), x_in, x_out, limit=200)[0]


def exponent_parabolic(height, f=force):
    return 4 / 3 * np.sqrt(2 * mass) * height**1.5 / f


def exponent_franz(height, f=force):
    b = min(max(height / gap, 0.0), 1.0)
    area = (np.arcsin(np.sqrt(b)) - (1 - 2*b) * np.sqrt(b * (1 - b))) / 4
    return 2 * np.sqrt(2 * mass) * gap**1.5 * area / f


def triangle(x):
    return phi - force * x


# Band-edge mass and complex band from the Hamiltonian itself
def upper_band(k):
    return np.linalg.eigvalsh([[delta, speed*k], [speed*k, -delta]])[1]


step = 0.01 * delta / speed
curvature = (upper_band(step) - 2*upper_band(0) + upper_band(-step)) / step**2
assert abs(curvature * mass - 1) < 1e-3
for fraction in (0.1, 0.3, 0.5, 0.8):
    eps = fraction * gap
    assert abs(kappa_matrix(eps) / kappa_franz(eps) - 1) < 1e-8

# Exponents: spatial quadrature against closed forms
s_par = exponent_profile(kappa_parabolic, triangle, 0, width)
s_franz = exponent_profile(kappa_matrix, triangle, 0, width)
ratio = s_franz / s_par
assert abs(s_par / exponent_parabolic(phi) - 1) < 1e-6
assert abs(s_franz / exponent_franz(phi) - 1) < 1e-6
assert abs(ratio - 3 * np.pi * np.sqrt(2) / 16) < 1e-6


def ratio_quadrature(b):
    height = b * gap
    upper = quad(kappa_matrix, 0, height, limit=200)[0]
    return upper / quad(kappa_parabolic, 0, height, limit=200)[0]


ratios = {b: ratio_quadrature(b) for b in (0.01, 0.25, 0.75, 1.0)}
for b, value in ratios.items():
    closed = exponent_franz(b * gap) / exponent_parabolic(b * gap)
    assert abs(value / closed - 1) < 1e-5
assert abs((1 - ratios[0.01]) / 0.01 - 0.3) < 0.003

# A parabolic fit to the Franz exponent returns a lighter mass
apparent_mass = (s_franz * force / (4/3 * np.sqrt(2) * phi**1.5))**2
assert abs(apparent_mass / mass - 9 * np.pi**2 / 128) < 1e-5


# Full wave equations, integrated backwards from the transmitted wave
def wave_two_band(f, e_start, e_left, e_end):
    """e = energy from midgap; it rises linearly from e_start to e_end."""
    def slope(e, y):
        return 1j / (speed * f) * np.array([(e + delta) * y[1],
                                            (e - delta) * y[0]])
    q_end = np.sqrt(e_end**2 - delta**2)
    q_left = np.sign(e_left) * np.sqrt(e_left**2 - delta**2)
    start = np.array([e_end + delta, q_end], complex) / delta
    y = solve_ivp(slope, (e_end, e_start), start, method="DOP853",
                  rtol=1e-9, atol=1e-11).y[:, -1]
    incoming = (y[0] * delta / (e_left + delta) + y[1] * delta / q_left) / 2
    flux = (e_end + delta) * q_end / ((e_left + delta) * q_left)
    return flux / abs(incoming)**2


def wave_parabolic(f):
    """Contact and far channel both have kinetic energy 2 phi."""
    k = np.sqrt(4 * mass * phi)

    def slope(d, y):
        return np.array([k * y[1], 2 * mass * (phi - d) * y[0] / k]) / f
    y = solve_ivp(slope, (3 * phi, 0), np.array([1, 1j]), method="DOP853",
                  rtol=1e-9, atol=1e-11).y[:, -1]
    return 1 / abs((y[0] + y[1] / 1j) / 2)**2


wave_par = np.log(wave_parabolic(force/2) / wave_parabolic(force/4))
contact = (0.0, 3 * delta, 3 * delta)
wave_franz = np.log(wave_two_band(force/2, *contact)
                    / wave_two_band(force/4, *contact))
assert abs(wave_par / (2 * s_par) - 1) < 0.02
assert abs(wave_franz / (2 * s_franz) - 1) < 0.02

# Interband tunnelling across the whole gap
s_zener = exponent_profile(kappa_matrix, lambda x: gap - force*x,
                           0, gap / force)
wave_zener = -np.log(wave_two_band(force, -10*delta, -10*delta, 10*delta))
assert abs(s_zener / (2 * s_franz) - 1) < 1e-5
assert abs(s_zener / (np.pi * delta**2 / (speed * force)) - 1) < 1e-5
assert abs(wave_zener / s_zener - 1) < 0.01

# Image force, bulk electrostatics
image_rows = []
for permittivity in permittivities:
    c = 1 / (4 * permittivity)
    root = np.sqrt(phi**2 - 4 * force * c)
    ends = ((phi - root) / (2 * force), (phi + root) / (2 * force))

    def rounded(x, c=c):
        return phi - force * x - c / x
    lowering = phi - np.max(rounded(np.linspace(*ends, 20001)))
    assert abs(lowering / np.sqrt(force / permittivity) - 1) < 1e-4
    image_rows.append((permittivity, lowering * HARTREE,
                       exponent_profile(kappa_parabolic, rounded, *ends),
                       exponent_profile(kappa_franz, rounded, *ends)))

# Depletion charge, bulk electrostatics, contact field kept fixed
density = doping_cm3 * 1e-24 * BOHR**3
bend = 4 * np.pi * density / permittivities[0]
width_dep = (force - np.sqrt(force**2 - 2 * bend * phi)) / bend


def depleted(x):
    return phi - force * x + bend * x**2 / 2


dep_par = exponent_profile(kappa_parabolic, depleted, 0, width_dep)
dep_franz = exponent_profile(kappa_franz, depleted, 0, width_dep)

# Unequal masses of the two bands; entered band keeps its mass
unequal = {r: exponent_profile(lambda e: kappa_franz(e, r * mass),
                               triangle, 0, width) / s_par
           for r in (0.5, 2.0)}


# Thermal emission at normal incidence; energy measured from Fermi level
def transmission(energy):
    return np.exp(-exponent_franz(phi - energy)) if energy < phi else 1.0


cold = quad(transmission, -phi, 0)[0]


def thermal_gain(temperature):
    kt = KB * temperature
    edges = [-phi, -5*kt, 0, 5*kt, phi, phi + 20*kt]
    edges = sorted(e for e in edges if e >= -phi)
    total = sum(quad(lambda e: transmission(e) * expit(-e / kt), a, b)[0]
                for a, b in zip(edges[:-1], edges[1:]))
    return total / cold


gain_use, gain_room = thermal_gain(temp_use), thermal_gain(300.0)
arg = np.pi * KB * temp_use * 2 * kappa_franz(phi) / force
assert abs(gain_use / (arg / np.sin(arg)) - 1) < 0.05

sheet = density * thickness_ang / BOHR
fermi = 2 * np.pi * sheet / (valley_spin * mass)

print(f"Band gap (rough): {gap_ev:.2f} eV")
print(f"Barrier, half the gap: {phi*HARTREE:.2f} eV")
print(f"Band-edge mass (rough): {mass:.2f} electron masses")
print(f"Field: {field_mvcm:.2f} MV/cm = {force_ev_ang:.4f} V/angstrom")
print(f"Barrier width: {width*BOHR:.1f} angstrom = {width*BOHR/10:.2f} nm")
print(f"Midgap 1/kappa, parabolic: {BOHR/kappa_parabolic(phi):.2f} angstrom")
print(f"Midgap 1/kappa, Franz: {BOHR/kappa_franz(phi):.2f} angstrom")
print(f"WKB exponent, parabolic: {s_par:.3f} (no unit)")
print(f"WKB exponent, Franz: {s_franz:.3f} (no unit)")
print(f"Ratio Franz/parabolic: {ratio:.5f} (no unit)")
print(f"exp(-S), parabolic: {np.exp(-s_par):.3e} (no unit)")
print(f"exp(-S), Franz: {np.exp(-s_franz):.3e} (no unit)")
print(f"exp(-S) Franz over parabolic: {np.exp(s_par-s_franz):.2f} (no unit)")
print(f"Apparent parabolic mass: {apparent_mass:.4f} electron masses")
print(f"Apparent over true mass: {apparent_mass/mass:.4f} (no unit)")
for b, value in ratios.items():
    print(f"Exponent ratio at barrier/gap {b:.2f}: {value:.4f} (no unit)")
print("Change of -ln T from half to quarter field (no unit):")
print(f"  parabolic: wave {wave_par:.3f}, WKB {2*s_par:.3f}")
print(f"  two-band: wave {wave_franz:.3f}, WKB {2*s_franz:.3f}")
print(f"  ratio from waves: {wave_franz/wave_par:.4f}")
print("Neglected effects:")
for permittivity, low, a, b in image_rows:
    print(f"Image force, permittivity {permittivity:.0f}: lowering {low:.3f} eV")
    print(f"  S parabolic {a:.3f}, S Franz {b:.3f}, ratio {b/a:.4f}")
print(f"Doping (rough): {doping_cm3:.1e} cm^-3")
print(f"Depletion: field drop over barrier {100*bend*width_dep/force:.1f} %")
print(f"  width with depletion charge: {width_dep*BOHR:.1f} angstrom")
print(f"  S parabolic {dep_par:.3f}, S Franz {dep_franz:.3f}, "
      f"ratio {dep_franz/dep_par:.4f}")
for r, value in unequal.items():
    print(f"Other-band mass x {r:.1f}: exponent ratio {value:.4f} (no unit)")
print(f"Both masses doubled: S Franz {np.sqrt(2)*s_franz:.3f} (no unit)")
print(f"Thermal/cold emission, {temp_use:.0f} K: {gain_use:.3f} (no unit)")
print(f"Thermal/cold emission, 300 K: {gain_room:.2f} (no unit)")
print(f"Interband exponent: WKB {s_zener:.3f}, wave {wave_zener:.3f} (no unit)")
print(f"Interband exp(-S): {np.exp(-s_zener):.2e} (no unit)")
print(f"Film thickness (rough): {thickness_ang:.0f} angstrom")
print(f"Valley-spin degeneracy assumed: {valley_spin} (no unit)")
print(f"Film Fermi energy, zero-temperature estimate: {fermi*HARTREE:.4f} eV")
print(f"Thermal energy at {temp_use:.0f} K: {KB*temp_use*HARTREE:.4f} eV")
print("verified")
```

Output:

```
Band gap (rough): 0.40 eV
Barrier, half the gap: 0.20 eV
Band-edge mass (rough): 0.10 electron masses
Field: 0.30 MV/cm = 0.0030 V/angstrom
Barrier width: 66.7 angstrom = 6.67 nm
Midgap 1/kappa, parabolic: 13.80 angstrom
Midgap 1/kappa, Franz: 19.52 angstrom
WKB exponent, parabolic: 6.440 (no unit)
WKB exponent, Franz: 5.365 (no unit)
Ratio Franz/parabolic: 0.83304 (no unit)
exp(-S), parabolic: 1.596e-03 (no unit)
exp(-S), Franz: 4.678e-03 (no unit)
exp(-S) Franz over parabolic: 2.93 (no unit)
Apparent parabolic mass: 0.0694 electron masses
Apparent over true mass: 0.6940 (no unit)
Exponent ratio at barrier/gap 0.01: 0.9970 (no unit)
Exponent ratio at barrier/gap 0.25: 0.9213 (no unit)
Exponent ratio at barrier/gap 0.75: 0.7296 (no unit)
Exponent ratio at barrier/gap 1.00: 0.5890 (no unit)
Change of -ln T from half to quarter field (no unit):
  parabolic: wave 12.884, WKB 12.880
  two-band: wave 10.743, WKB 10.730
  ratio from waves: 0.8338
Neglected effects:
Image force, permittivity 30: lowering 0.038 eV
  S parabolic 6.071, S Franz 5.172, ratio 0.8519
Image force, permittivity 10: lowering 0.066 eV
  S parabolic 5.472, S Franz 4.786, ratio 0.8745
Doping (rough): 1.0e+18 cm^-3
Depletion: field drop over barrier 14.4 %
  width with depletion charge: 71.9 angstrom
  S parabolic 6.832, S Franz 5.713, ratio 0.8362
Other-band mass x 0.5: exponent ratio 0.7371 (no unit)
Other-band mass x 2.0: exponent ratio 0.9023 (no unit)
Both masses doubled: S Franz 7.587 (no unit)
Thermal/cold emission, 77 K: 1.088 (no unit)
Thermal/cold emission, 300 K: 3.90 (no unit)
Interband exponent: WKB 10.730, wave 10.730 (no unit)
Interband exp(-S): 2.19e-05 (no unit)
Film thickness (rough): 50 angstrom
Valley-spin degeneracy assumed: 2 (no unit)
Film Fermi energy, zero-temperature estimate: 0.0120 eV
Thermal energy at 77 K: 0.0066 eV
verified
```
